# Curvature of E(N), the HOMO error and what optimal tuning removes: test program

```python
# Result under test (Rydberg atomic units: energies in Ry, lengths in bohr).
# E(x): self-consistent energy with occupation x in [0,1] of one spin orbital phi
# (x=1: N electrons, x=0: N-1).  eps(x): its eigenvalue, eH=eps(1), eL=eps(0),
# I=E(0)-E(1), g=eH+I, Cbar=int_0^1 E'' dx, dev(x)=E(x)-(1-x)E(0)-xE(1).
# Claims: dE/dx=eps; g=int x E'' dx; -(eL+I)=int (1-x)E'' dx; Cbar=eH-eL;
# quadratic E: g=C/2, dev(1/2)=-C/8; cubic E (D=E'''): g=Cbar/2+D/12, so g=0 leaves
# Cbar=-D/6.  Frozen curvature=(1-alpha)J+semilocal kernel term >= relaxed curvature.
# Example: H2O -> H2O+ (beta 1b1), cc-pVDZ, alpha*exact exchange+(1-alpha)*PBE x+PBE c.
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial import Legendre, Polynomial
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.scf import hf
from pyscf.dft import libxc, numint
hf.MUTE_CHKFILE = True
EV = physical_constants['Rydberg constant times hc in eV'][0]

# ---- symbolic and quadrature tests of the identities
x, a, b, C, D = sp.symbols('x a b C D')
Ec = a + b*x + C*x**2/2 + D*(x - sp.Rational(1, 2))**3/6
Ic = Ec.subs(x, 0) - Ec.subs(x, 1); ec = sp.diff(Ec, x)
devc = Ec - (1 - x)*Ec.subs(x, 0) - x*Ec.subs(x, 1); half = sp.Rational(1, 2)
assert sp.expand(ec.subs(x, 1) + Ic - C/2 - D/12) == 0
assert sp.expand(ec.subs(x, 0) + Ic + C/2 - D/12) == 0
assert sp.expand(ec.subs(x, half) + Ic + D/24) == 0
assert sp.expand(4*(ec.subs(x, 0) - 2*ec.subs(x, half) + ec.subs(x, 1)) - D) == 0
assert sp.expand(devc + x*(1 - x)*(C/2 + D*(2*x - 1)/12)) == 0
assert sp.expand(devc.subs(C, -D/6) - D*x*(1 - x)**2/6) == 0
assert sp.expand(devc.subs(C, -D/6).subs(x, sp.Rational(1, 3)) - 2*D/81) == 0
Eg = sp.exp(-2*x) - x**sp.Rational(4, 3) + sp.sin(3*x)
f0, f1, f2 = [sp.lambdify(x, sp.diff(Eg, x, k), 'mpmath') for k in range(3)]
assert abs(f1(1) + f0(0) - f0(1) - mp.quad(lambda t: t*f2(t), [0, 1])) < 1e-10

# ---- molecule in the yz plane, integrals, grid
r_oh, angle = 1.81, 104.5
sy, cz = r_oh*np.sin(np.radians(angle/2)), r_oh*np.cos(np.radians(angle/2))
atoms = [['O', (0, 0, 0)], ['H', (0, sy, cz)], ['H', (0, -sy, cz)]]
mol = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', verbose=0)
n = mol.nao; S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e'); eriJ = eri.reshape(n*n, n*n)
eriK = np.ascontiguousarray(eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
grids = dft.gen_grid.Grids(mol); grids.atom_grid = (40, 110); grids.build()
w = grids.weights; ao = np.ascontiguousarray(numint.eval_ao(mol, grids.coords, deriv=1))
is_odd = np.array([l[3].strip() in ('x', 'xy', 'xz') for l in mol.ao_labels(fmt=False)])
blocks = (np.where(~is_odd)[0], np.where(is_odd)[0])

def semilocal(dm, ax):  # ax*PBE exchange + PBE correlation, hartree
    rho = np.array([np.einsum('kgi,gi->kg', ao, ao[0] @ d) for d in dm]); rho[:, 1:] *= 2
    code = ',PBE' if ax < 1e-12 else '%.12f*PBE, PBE' % ax
    exc, vxc = libxc.eval_xc(code, rho, spin=1, deriv=1)[:2]
    vr, vs = vxc[0], vxc[1]; V = []
    for s in (0, 1):
        wv = np.empty((4, w.size)); wv[0] = 0.5*w*vr[:, s]
        wv[1:] = w*(2*vs[:, 2*s]*rho[s, 1:] + vs[:, 1]*rho[1 - s, 1:])
        v = ao[0].T @ np.einsum('kg,kgi->gi', wv, ao); V.append(v + v.T)
    return np.dot(w*exc, rho[0, 0] + rho[1, 0]), np.array(V)

def fock(dm, alpha, sl):  # energy and Fock matrices in Ry; sl switches the PBE parts on
    dt = dm[0] + dm[1]; J = (eriJ @ dt.ravel()).reshape(n, n)
    K = np.array([(eriK @ d.ravel()).reshape(n, n) for d in dm])
    E = mol.energy_nuc() + np.sum((h + J/2)*dt) - alpha/2*np.sum(K*dm); F = h + J - alpha*K
    if sl:
        exc, V = semilocal(dm, 1 - alpha); E += exc; F = F + V
    return 2*E, 2*F

def diag(F):  # per spin: even levels, 4 even orbitals, lowest odd level, 1b1 orbital
    out = []
    for f in F:
        r = []
        for idx in blocks:
            e, c = eigh(f[np.ix_(idx, idx)], S[np.ix_(idx, idx)])
            cf = np.zeros((n, idx.size)); cf[idx] = c; r.append((e, cf))
        out.append((r[0][0], r[0][1][:, :4], r[1][0][0], r[1][1][:, 0]))
    return out

def density(orb, occ):
    return np.array([o[1] @ o[1].T + f*np.outer(o[3], o[3]) for o, f in zip(orb, (1.0, occ))])

margins = []
def scf(occ, alpha, sl, orb):
    Fs, errs = [], []
    for it in range(80):
        dm = density(orb, occ); E, F = fock(dm, alpha, sl)
        err = np.array([f @ d @ S - S @ d @ f for f, d in zip(F, dm)]).ravel()
        if abs(err).max() < 2e-7:
            orb = diag(F); ev, eps = orb[1][0], orb[1][2]
            margins.append(min(eps - ev[3], ev[4] - eps))
            return E, eps, orb
        Fs = (Fs + [F])[-8:]; errs = (errs + [err])[-8:]
        if len(Fs) > 1:
            c = np.linalg.lstsq((np.array(errs[:-1]) - err).T, -err, rcond=None)[0]
            F = F + sum(ci*(Fi - Fs[-1]) for ci, Fi in zip(c, Fs[:-1]))
        orb = diag(F)
    raise RuntimeError('SCF not converged')

d0 = hf.init_guess_by_minao(mol)
hf1 = scf(1.0, 1.0, False, diag(fock(np.array([d0/2, d0/2]), 1.0, False)[1]))
hf0 = scf(0.0, 1.0, False, hf1[2])
coul = lambda p: 2*np.outer(p, p).ravel() @ eriJ @ np.outer(p, p).ravel()
print('H2O r_OH = %.2f bohr, angle = %.1f deg, cc-pVDZ (%d AO), %d grid points' % (r_oh, angle, n, w.size))
print('1 Ry = %.6f eV' % EV)

# ---- exactly quadratic model: frozen HF orbitals, Hartree + alpha*exact exchange only
phi = hf1[2][1][3]; JH = coul(phi)
print('frozen model: J of HF 1b1 orbital = %.5f Ry' % JH)
for al in (0.0, 0.4, 1.0):
    E1, F1 = fock(density(hf1[2], 1.0), al, False); E0 = fock(density(hf1[2], 0.0), al, False)[0]
    gm = phi @ F1[1] @ phi + E0 - E1
    assert abs(gm - (1 - al)*JH/2) < 1e-9
    print('frozen model: alpha = %.1f  eH+I = %.5f Ry  (1-alpha)J/2 = %.5f Ry' % (al, abs(gm), (1 - al)*JH/2))

# ---- scan of alpha and tuning
def pair(al, o1, o0):
    return scf(1.0, al, True, o1), scf(0.0, al, True, o0)
alphas = np.linspace(0, 1, 5); scan = []; o1, o0 = hf1[2], hf0[2]
print('alpha     eH        eL        I        eH+I     Cbar/2   (Ry)')
row = lambda al, p: print('%.4f %9.5f %9.5f %8.5f %9.5f %9.5f' % (
    al, p[0][1], p[1][1], p[1][0] - p[0][0], p[0][1] + p[1][0] - p[0][0], (p[0][1] - p[1][1])/2))
for al in alphas[::-1]:
    p = pair(al, o1, o0); o1, o0 = p[0][2], p[1][2]; scan.insert(0, p)
for al, p in zip(alphas, scan): row(al, p)
gs = np.array([p[0][1] + p[1][0] - p[0][0] for p in scan])
cs = np.array([p[0][1] - p[1][1] for p in scan])
assert gs[0] > 0 > gs[-1] and cs[0] > 0 > cs[-1] and np.all(np.diff(gs) < 0)
a_g = brentq(Polynomial.fit(alphas, gs, 4), 0, 1); a_c = brentq(Polynomial.fit(alphas, cs, 4), 0, 1)
p_g = pair(a_g, scan[3][0][2], scan[3][1][2]); p_c = pair(a_c, p_g[0][2], p_g[1][2])
print('tuned alpha* (eH+I=0), then alpha\' (Cbar=0):'); row(a_g, p_g); row(a_c, p_c)
assert abs(p_g[0][1] + p_g[1][0] - p_g[0][0]) < 1e-4 and abs(p_c[0][1] - p_c[1][1]) < 1e-4

# ---- independent code check: pyscf PBE0 cation on the same grid
cat = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', charge=1, spin=1, verbose=0)
mf = dft.UKS(cat); mf.xc = 'PBE0'; mf.grids = grids; mf.small_rho_cutoff = 0; mf.conv_tol = 1e-10
mf.kernel(dm0=density(scan[1][1][2], 0.0))
assert abs(2*mf.e_tot - scan[1][1][0]) < 1e-6 and abs(2*mf.mo_energy[1][4] - scan[1][1][1]) < 1e-5
print('PBE0 cation energy: this code %.6f Ry, pyscf %.6f Ry' % (scan[1][1][0], 2*mf.e_tot))

# ---- fractional curves on 7 Gauss-Lobatto nodes
P6 = Legendre.basis(6); t = np.r_[-1, np.sort(P6.deriv().roots().real), 1]; t[3] = 0
xn, wn = (t + 1)/2, 1/(42*P6(t)**2); dl = 0.005; res = {}
for name, al, sl, ends in (('PBE', 0.0, True, scan[0]), ('tuned', a_g, True, p_g), ('HF', 1.0, False, (hf1, hf0))):
    pts = [ends[0]]
    for xx in xn[-2:0:-1]: pts.insert(0, scf(xx, al, sl, pts[0][2]))
    pts.insert(0, ends[1])
    E = np.array([p[0] for p in pts]); e = np.array([p[1] for p in pts])
    I = E[0] - E[-1]; g = e[-1] + I; Cb = e[-1] - e[0]; Dc = 4*(e[0] - 2*e[3] + e[-1])
    dev = E - (1 - xn)*E[0] - xn*E[-1]
    curv = Legendre.fit(xn, dev, 6, domain=[0, 1]).deriv(2)(xn)  # from total energies only
    pe = Legendre.fit(xn, e, 6, domain=[0, 1]); Pe = pe.integ()
    m1, m0 = wn @ (xn*curv), wn @ ((1 - xn)*curv)
    assert abs(-(wn @ e) - I) < 5e-4          # quadrature error of 7 nodes
    assert abs(m1 - g) < 2e-3 and abs(m0 + e[0] + I) < 2e-3   # end slopes of a degree-6 interpolant
    assert abs(Pe(xn) - Pe(0) - xn*(Pe(1) - Pe(0)) - dev).max() < 5e-4
    assert abs(g - Cb/2 - Dc/12) < 1e-3       # neglected fifth and higher derivatives of E
    orb = pts[3][2]; ph = orb[1][3]; Jm = coul(ph)
    Ef = [fock(density(orb, 0.5 + s*dl), al, sl)[0] for s in (-1, 0, 1)]
    Cfr = (Ef[0] - 2*Ef[1] + Ef[2])/dl**2; kern = 0.0
    if sl:
        vp = [2*ph @ semilocal(density(orb, 0.5 + s*dl), 1 - al)[1][1] @ ph for s in (-1, 1)]
        kern = (vp[1] - vp[0])/(2*dl)
    assert abs(Cfr - (1 - al)*Jm - kern) < (2e-5 if sl else 1e-6)
    Crel = pe.deriv()(0.5); assert Crel < Cfr
    cub = -xn*(1 - xn)*(Cb/2 + Dc*(2*xn - 1)/12)
    res[name] = dict(e=e, dev=dev, g=g, Cb=Cb, D=Dc, I=I, mid=pts[3])
    print('--- %s (alpha = %.4f), Ry' % (name, al))
    print('E(1) = %.5f  E(0) = %.5f  I = %.5f  -int eps = %.5f' % (E[-1], E[0], I, -(wn @ e)))
    print('eH+I = %.5f  int xE" = %.5f  Cbar/2 = %.5f  Cbar/2+D/12 = %.5f' % (g, m1, Cb/2, Cb/2 + Dc/12))
    print('-(eL+I) = %.5f  int (1-x)E" = %.5f  Cbar = %.5f  D = %.5f' % (-(e[0] + I), m0, Cb, Dc))
    print('dev(1/2) = %.5f  -Cbar/8 = %.5f  eps(1/2)+I = %.5f  -D/24 = %.5f' % (dev[3], -Cb/8, e[3] + I, -Dc/24))
    print('max|dev| = %.5f  max|dev-cubic| = %.5f' % (abs(dev).max(), abs(dev - cub).max()))
    print('x=1/2: J = %.5f  kernel = %.5f  C_frozen = %.5f  C_relaxed = %.5f' % (Jm, kern, Cfr, Crel))
    print('in eV: I = %.3f  eH = %.3f  eH+I = %.3f  Cbar = %.3f' % (I*EV, e[-1]*EV, g*EV, Cb*EV))
P, T, H = res['PBE'], res['tuned'], res['HF']
assert abs(P['g'] - P['Cb']/2) < 0.1*P['g'] and abs(P['dev'][3] + P['Cb']/8) < 0.05*P['Cb']/8
assert np.all(np.diff(P['e']) > 0) and np.all(np.diff(H['e']) < 0) and H['g'] < 0
assert abs(T['dev']).max() < 0.1*abs(P['dev']).max() and abs(T['Cb'] + T['D']/6) < 2e-3
print('tuned: Cbar = %.5f Ry  -D/6 = %.5f Ry  2D/81 = %.5f Ry' % (T['Cb'], -T['D']/6, 2*T['D']/81))
print('x      eps: PBE    tuned     HF     dev: PBE    tuned     HF  (Ry)')
for k in range(7):
    print('%.4f %9.5f %9.5f %9.5f %9.5f %9.5f %9.5f' % ((xn[k],) + tuple(r['e'][k] for r in (P, T, H))
          + tuple(r['dev'][k] for r in (P, T, H))))

# ---- Janak's theorem by finite differences of self-consistent energies (tuned hybrid)
lo = scf(0.5 - dl, a_g, True, T['mid'][2]); up = scf(0.5 + dl, a_g, True, T['mid'][2])
slope = (up[0] - lo[0])/(2*dl); c_E = (up[0] - 2*T['mid'][0] + lo[0])/dl**2; c_e = (up[1] - lo[1])/(2*dl)
assert abs(slope - T['mid'][1]) < 1e-5 and abs(c_E - c_e) < 2e-4
print('Janak, tuned, x=1/2, step %.3f: dE/dx = %.6f Ry  eps = %.6f Ry' % (dl, slope, T['mid'][1]))
print('curvature there: from E %.5f Ry, from eps %.5f Ry' % (c_E, c_e))
assert min(margins) > 0
print('smallest aufbau margin of the fractional level = %.4f Ry' % min(margins))
print('OK')
```

Output:

```
H2O r_OH = 1.81 bohr, angle = 104.5 deg, cc-pVDZ (24 AO), 9792 grid points
1 Ry = 13.605693 eV
frozen model: J of HF 1b1 orbital = 1.52087 Ry
frozen model: alpha = 0.0  eH+I = 0.76043 Ry  (1-alpha)J/2 = 0.76043 Ry
frozen model: alpha = 0.4  eH+I = 0.45626 Ry  (1-alpha)J/2 = 0.45626 Ry
frozen model: alpha = 1.0  eH+I = 0.00000 Ry  (1-alpha)J/2 = 0.00000 Ry
alpha     eH        eL        I        eH+I     Cbar/2   (Ry)
0.0000  -0.44969  -1.34221  0.90350   0.45381   0.44626
0.2500  -0.60298  -1.17931  0.89717   0.29419   0.28816
0.5000  -0.75655  -1.02188  0.89101   0.13447   0.13266
0.7500  -0.91033  -0.86969  0.88499  -0.02534  -0.02032
1.0000  -1.06431  -0.72251  0.87909  -0.18522  -0.17090
tuned alpha* (eH+I=0), then alpha' (Cbar=0):
0.7104  -0.88594  -0.89348  0.88594   0.00000   0.00377
0.7166  -0.88975  -0.88975  0.88579  -0.00396   0.00000
PBE0 cation energy: this code -151.780450 Ry, pyscf -151.780450 Ry
--- PBE (alpha = 0.0000), Ry
E(1) = -152.66683  E(0) = -151.76333  I = 0.90350  -int eps = 0.90350
eH+I = 0.45381  int xE" = 0.45381  Cbar/2 = 0.44626  Cbar/2+D/12 = 0.45354
-(eL+I) = 0.43871  int (1-x)E" = 0.43869  Cbar = 0.89252  D = 0.08741
dev(1/2) = -0.11243  -Cbar/8 = -0.11157  eps(1/2)+I = -0.00337  -D/24 = -0.00364
max|dev| = 0.11243  max|dev-cubic| = 0.00086
x=1/2: J = 1.56331  kernel = -0.25694  C_frozen = 1.30637  C_relaxed = 0.90609
in eV: I = 12.293  eH = -6.118  eH+I = 6.174  Cbar = 12.143
--- tuned (alpha = 0.7104), Ry
E(1) = -152.70143  E(0) = -151.81550  I = 0.88594  -int eps = 0.88594
eH+I = 0.00000  int xE" = 0.00001  Cbar/2 = 0.00377  Cbar/2+D/12 = 0.00000
-(eL+I) = 0.00755  int (1-x)E" = 0.00754  Cbar = 0.00755  D = -0.04525
dev(1/2) = -0.00125  -Cbar/8 = -0.00094  eps(1/2)+I = 0.00188  -D/24 = 0.00189
max|dev| = 0.00127  max|dev-cubic| = 0.00031
x=1/2: J = 1.47388  kernel = -0.05935  C_frozen = 0.36755  C_relaxed = 0.01260
in eV: I = 12.054  eH = -12.054  eH+I = 0.000  Cbar = 0.103
--- HF (alpha = 1.0000), Ry
E(1) = -152.05354  E(0) = -151.26377  I = 0.78977  -int eps = 0.78977
eH+I = -0.19645  int xE" = -0.19645  Cbar/2 = -0.17951  Cbar/2+D/12 = -0.19641
-(eL+I) = -0.16257  int (1-x)E" = -0.16257  Cbar = -0.35902  D = -0.20278
dev(1/2) = 0.04445  -Cbar/8 = 0.04488  eps(1/2)+I = 0.00841  -D/24 = 0.00845
max|dev| = 0.04445  max|dev-cubic| = 0.00042
x=1/2: J = 1.43121  kernel = 0.00000  C_frozen = 0.00000  C_relaxed = -0.35224
in eV: I = 10.745  eH = -13.418  eH+I = -2.673  Cbar = -4.885
tuned: Cbar = 0.00755 Ry  -D/6 = 0.00754 Ry  2D/81 = -0.00112 Ry
x      eps: PBE    tuned     HF     dev: PBE    tuned     HF  (Ry)
0.0000  -1.34221  -0.89348  -0.62720   0.00000   0.00000   0.00000
0.0849  -1.27209  -0.89169  -0.65061  -0.03428  -0.00056   0.01281
0.2656  -1.11656  -0.88798  -0.70396  -0.08694  -0.00127   0.03321
0.5000  -0.90688  -0.88405  -0.78136  -0.11243  -0.00125   0.04445
0.7344  -0.69308  -0.88262  -0.86981  -0.08821  -0.00058   0.03630
0.9151  -0.52746  -0.88419  -0.94694  -0.03522  -0.00008   0.01499
1.0000  -0.44969  -0.88594  -0.98622   0.00000   0.00000   0.00000
Janak, tuned, x=1/2, step 0.005: dE/dx = -0.884054 Ry  eps = -0.884054 Ry
curvature there: from E 0.01258 Ry, from eps 0.01257 Ry
smallest aufbau margin of the fractional level = 0.1468 Ry
OK
```
